# Exact inversion by the hyperbolic-secant pulse: thresholds, ripple, band and truncation: a program that tests the result

```python
# Hyperbolic-secant pulse on a spin-1/2 (rotating-wave approximation, no relaxation).
# Carrier frame, tau = beta*t: H = d*Iz + w*(cos(phi) Ix + sin(phi) Iy),
# w = a*sech(tau), phi = -mu*ln cosh(tau); a = peak nutation/beta, d = offset/beta.
# Result: c1 = exp(-i d tau/2) b1, b1 = 2F1(A,B;c;z), z = (1+tanh tau)/2,
# A,B = (i mu +- s)/2, s = sqrt(a^2-mu^2), c = (1+i(mu-d))/2, and the flip probability
# P = (cosh(pi mu) - cos(pi s))/(cosh(pi mu) + cosh(pi d)), Mz = 1 - 2P.
# Formulas are tested against direct integration of the equations of motion.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants

mp.mp.dps = 30
pi = np.pi
TAIL = 24.0

def survival(a, mu, d):
    s = np.sqrt(np.asarray(a * a - mu * mu, dtype=complex))
    return (np.cosh(pi * d) + np.cos(pi * s).real) / (np.cosh(pi * mu) + np.cosh(pi * d))

def propagate(a, mu, d, tc=TAIL, times=None, rtol=1e-10, linear=False):
    a, mu, d = [x.ravel().astype(float) for x in np.broadcast_arrays(a, mu, d)]
    n = a.size
    def rhs(t, y):
        w = 0.5 * a / np.cosh(t)
        e = np.exp(-1j * mu * (0.5 * t * t if linear else np.log(np.cosh(t))))
        return -1j * np.concatenate((0.5 * d * y[:n] + w * e.conj() * y[n:],
                                     w * e * y[:n] - 0.5 * d * y[n:]))
    y0 = np.concatenate((np.exp(0.5j * d * tc), np.zeros(n, complex)))
    sol = solve_ivp(rhs, (-tc, tc), y0, method="DOP853", rtol=rtol, atol=rtol / 10,
                    max_step=0.25, t_eval=[tc] if times is None else times)
    ph = np.exp(0.5j * np.outer(d, sol.t))
    return sol.y[:n] * ph, sol.y[n:] / ph

def ode_survival(*args, **kw):
    return np.abs(propagate(*args, **kw)[0][:, -1]) ** 2

def abc(a, mu, d):
    s = mp.sqrt(mp.mpc(a * a - mu * mu))
    return (1j * mu + s) / 2, (1j * mu - s) / 2, (1 + 1j * mp.mpf(mu - d)) / 2

def hyper_amplitudes(a, mu, d, t):
    A, B, c = abc(a, mu, d)
    z = (1 + mp.tanh(t)) / 2
    Phi = d * t + mu * mp.log(mp.cosh(t))
    b2 = -1j * a * mp.sqrt(z * (1 - z)) * mp.exp(-1j * Phi) * mp.hyp2f1(A + 1, B + 1, c + 1, z) / (2 * c)
    return complex(mp.hyp2f1(A, B, c, z)), complex(b2)

def gauss_amplitude(a, mu, d):
    A, B, c = abc(a, mu, d)
    return complex(mp.gamma(c) * mp.gamma(c - A - B) * mp.rgamma(c - A) * mp.rgamma(c - B))

def truncated_survival(a, mu, d, tc):
    def U(t):
        p, q = hyper_amplitudes(a, mu, d, t)
        return np.array([[p, -q.conjugate()], [q, p.conjugate()]])
    return abs((U(tc) @ U(-tc).conj().T)[0, 0]) ** 2

# symbolic change of variable, u = exp(tau), d/dtau = u d/du
u, sa = sp.symbols("u a", positive=True)
sm, sd = sp.symbols("mu d", real=True)
th, se = (u**2 - 1) / (u**2 + 1), 2 * u / (u**2 + 1)
D = lambda f: u * sp.diff(f, u)
zs, ss = (1 + th) / 2, sp.sqrt(sa**2 - sm**2)
As, Bs, cs = (sp.I * sm + ss) / 2, (sp.I * sm - ss) / 2, (1 + sp.I * (sm - sd)) / 2
first = (D(D(zs)) - (D(se) / se + sp.I * (sd + sm * th)) * D(zs)) / se**2
assert sp.simplify(D(zs)**2 / se**2 - zs * (1 - zs)) == 0
assert sp.simplify(first - (cs - sp.expand(As + Bs + 1) * zs)) == 0
assert sp.expand(As * Bs + sa**2 / 4) == 0

# time-resolved complex amplitudes, Gauss sum, Gamma moduli, second solution
cases = [(2 * pi, 5.0, pi), (3.0, 5.0, -2.0), (1.7, 1.0, 0.6), (2.5, 0.0, 1.0)]
times = [-2.0, -0.3, 0.5, 3.0, TAIL]
b1n, b2n = propagate(*np.array(cases).T, times=times)
for k, p in enumerate(cases):
    for j, t in enumerate(times[:-1]):
        h1, h2 = hyper_amplitudes(*p, t)
        assert abs(h1 - b1n[k, j]) < 1e-6 and abs(h2 - b2n[k, j]) < 1e-6
    g = gauss_amplitude(*p)
    assert abs(g - b1n[k, -1]) < 1e-6
    assert abs(abs(g)**2 - survival(*p)) < 1e-12
    A, B, c = abc(*p)
    ratios = []
    for j in (0, 2, 3):
        z = (1 + mp.tanh(times[j])) / 2
        second = complex(z**(1 - c) * mp.hyp2f1(A - c + 1, B - c + 1, 2 - c, z))
        ratios.append(second / np.conj(b2n[k, j]))
    assert max(abs(r / ratios[0] - 1) for r in ratios) < 1e-4

# Bloch equations give Mz = 1 - 2P
for a0, m0, d0 in cases[1:3]:
    def bloch(t, M):
        w, f = a0 / np.cosh(t), -m0 * np.log(np.cosh(t))
        x, y = w * np.cos(f), w * np.sin(f)
        return [y * M[2] - d0 * M[1], d0 * M[0] - x * M[2], x * M[1] - y * M[0]]
    Mz = solve_ivp(bloch, (-TAIL, TAIL), [0, 0, 1], method="DOP853", rtol=1e-10,
                   atol=1e-11, max_step=0.25).y[2, -1]
    assert abs(Mz - (2 * survival(a0, m0, d0) - 1)) < 1e-6

# grid of parameters; amplitude-independent profile shape
ga, gm, gd = np.meshgrid([0.5, 2, 4, 5, 7, 12], [0.0, 1, 2, 5], [0, -7, -3, 0.8, 2, 5], indexing="ij")
Pn = (np.abs(propagate(ga, gm, gd)[1][:, -1]) ** 2).reshape(ga.shape)
grid_err = np.max(np.abs(Pn - (1 - survival(ga, gm, gd))))
assert grid_err < 1e-6
shape = Pn[:, 1:, :] / Pn[:, 1:, :1]
assert np.max(np.ptp(shape, axis=0)) < 1e-5

# monotonic rise and bounded ripple at mu = 1, where the ripple is large
rise = np.linspace(0.05, np.sqrt(2), 30)
above = np.concatenate((np.linspace(1, 8, 141), np.sqrt(1 + np.arange(1, 5.0)**2)))
for d0 in (0.0, 0.7):
    P1 = 1 - ode_survival(np.concatenate((rise, above)), 1.0, d0)
    den = np.cosh(pi) + np.cosh(pi * d0)
    assert np.all(np.diff(P1[:30]) > 0)
    assert abs(P1[30:].max() - (np.cosh(pi) + 1) / den) < 1e-6
    assert abs(P1[30:].min() - (np.cosh(pi) - 1) / den) < 1e-6

# model parameters, thresholds and band edges
beta, mu, tc, eps = 1000.0, 5.0, 5.0, 0.01
hz = beta / (2 * pi)
uT = 1e6 * beta / physical_constants["proton gyromag. ratio"][0]
C = np.cosh(pi * mu)
ripple = 1 / np.cosh(pi * mu / 2)**2
sig = np.arccosh(eps * (C + 1) - 1) / pi
a_eps = np.sqrt(mu**2 - sig**2)
a_lz = np.sqrt(2 * mu * np.log(1 / eps) / pi)
edge = lambda f, m: np.arccosh((np.cosh(pi * m) + 1) / f - np.cosh(pi * m)) / pi
d90, d50, d10 = edge(0.9, mu), edge(0.5, mu), edge(0.1, mu)
d_eps = np.arccosh((eps * C - 1) / (1 - eps)) / pi
a_odd, a_even = np.sqrt(mu**2 + 9), np.sqrt(mu**2 + 16)
batch = [(a_eps, mu, 0), (a_odd, mu, 0), (a_even, mu, 0), (a_even, mu, d_eps),
         (7, mu, 0), (7, mu, d90), (7, mu, -d50), (7, mu, d10), (3, mu, 0), (3, mu, d50),
         (2, 1, 0), (2, 1, edge(0.5, 1.0))] + [(x, mu, 0) for x in np.linspace(5, 15, 41)]
S = ode_survival(*np.array(batch).T)
assert abs(S[0] - eps) < 1e-6 and S[1] < 1e-12 and abs(S[2] / ripple - 1) < 1e-3
assert abs(S[3] - eps) < 1e-6
assert np.allclose((1 - S[5:8]) / (1 - S[4]), [0.9, 0.5, 0.1], atol=1e-6)
assert abs((1 - S[9]) / (1 - S[8]) - 0.5) < 1e-6 and abs((1 - S[11]) / (1 - S[10]) - 0.5) < 1e-6
assert S[12:].max() < 1.001 * ripple
assert abs(d10 - d90 - 2 * np.log(9) / pi) < 1e-5 and abs(d50 - mu) < 1e-6

# Landau-Zener limit: well inside the band, offset independent for tanh sweep, not for linear sweep
aL, mL, dL = 5.0, 40.0, np.array([0.0, 20.0, -30.0])
S_hs = ode_survival(aL, mL, dL, tc=16.0, rtol=1e-9)
lz_exp, lz_corr = pi * aL**2 / (2 * mL), pi * aL**4 / (8 * mL**3)
assert np.max(np.abs(-np.log(S_hs) - lz_exp - lz_corr)) < 1e-4
S_lin = ode_survival(aL, mL, dL[:2], tc=8.0, rtol=1e-8, linear=True)
assert S_lin[1] - S_lin[0] > 0.05
assert np.max(np.abs(S_lin - np.exp(-lz_exp / np.cosh(dL[:2] / mL)**2))) < 0.02

# truncated pulse
nus = np.array([300.0, 500, 800, 1000, 2000, 4000])
off = 500.0
at, dt = nus / hz, off / hz
St = ode_survival(np.tile(at, 2), mu, np.repeat([0.0, dt], 6), tc=tc)
Sh = np.array([truncated_survival(x, mu, y, tc) for y in (0.0, dt) for x in at])
assert np.max(np.abs(St - Sh)) < 1e-7
eta = lambda a, d: 0.5 * a / np.cosh(tc) * (1 / np.hypot(1, mu - d) + 1 / np.hypot(1, mu + d))
scan = np.linspace(6, 40, 341)
a_max = (np.sqrt(eps) - np.sqrt(ripple)) / eta(1.0, 0.0)
for d0 in (2.0, 0.0):
    Ss = ode_survival(scan, mu, d0, tc=tc)
    ratio = Ss / (eta(scan, d0) + np.sqrt(np.abs(survival(scan, mu, d0))))**2
    assert 0.9 < ratio.max() < 1.02
assert Ss[scan <= a_max].max() < 1.01 * eps

print(f"beta = {beta:.0f} 1/s, mu = {mu:.0f}, duration = {2e3*tc/beta:.0f} ms, tau_c = {tc:.0f}, eps = {eps}")
print(f"beta/2pi = {hz:.3f} Hz; proton B1 per unit a = {uT:.4f} uT; sech(tau_c) = {1/np.cosh(tc):.6f}")
print(f"cosh(pi mu) = {C:.6e}")
a1 = 1000.0 / hz
A, B, c = abc(a1, mu, dt)
print(f"nu1 = 1000 Hz, offset = {off:.0f} Hz: a = {a1:.5f}, d = {dt:.5f}, s = {np.sqrt(a1**2-mu**2):.5f}")
print(f"A = {complex(A):.5f}, B = {complex(B):.5f}")
print(f"c = {complex(c):.5f}, c-A-B = {complex(c-A-B):.5f}")
print(f"|G(c)|^2 = {float(abs(mp.gamma(c))**2):.6e}, |G(c-A-B)|^2 = {float(abs(mp.gamma(c-A-B))**2):.6e}")
print(f"|G(c-A)G(c-B)|^2 = {float(abs(mp.gamma(c-A)*mp.gamma(c-B))**2):.6e}")
print(f"cosh(pi d) = {np.cosh(pi*dt):.4f}, cos(pi s) = {np.cos(pi*np.sqrt(a1**2-mu**2)):.5f}")
print(f"b1(inf): Gauss {gauss_amplitude(a1, mu, dt):.6f}, integrated {b1n[0,-1]:.6f}")
print(f"1-P = {survival(a1, mu, dt):.6e}, Mz = {2*survival(a1, mu, dt)-1:.6f}")
print(f"analytic threshold a = mu: nu1 = {mu*hz:.2f} Hz = {mu*uT:.2f} uT")
print(f"eps threshold: sigma = {sig:.5f}, a = {a_eps:.5f}, nu1 = {a_eps*hz:.2f} Hz = {a_eps*uT:.2f} uT")
print(f"Landau-Zener estimate of it: a = {a_lz:.5f}, nu1 = {a_lz*hz:.2f} Hz")
print(f"ripple on resonance: mu=5 {ripple:.4e} (integrated {S[2]:.4e}); mu=2 {1/np.cosh(pi)**2:.4e}; mu=1 {1/np.cosh(pi/2)**2:.4f}")
print(f"half-height d - mu: mu=5 {d50-mu:.3e}; mu=1 {edge(0.5,1.0)-1:.5f}")
print(f"full width at half height = {2*d50*hz:.2f} Hz; mu*beta/pi = {mu*beta/pi:.2f} Hz")
print(f"d90 = {d90:.5f}, d10 = {d10:.5f}, 10-90 edge = {d10-d90:.5f} = {(d10-d90)*hz:.2f} Hz")
print(f"eps band: d = {d_eps:.5f}, full width = {2*d_eps*hz:.2f} Hz")
print(f"truncation error bound reaches eps at a = {a_max:.3f}, nu1 = {a_max*hz:.0f} Hz = {a_max*uT:.1f} uT")
print(f"a_max/a_eps = {a_max/a_eps:.2f}; largest sampled ratio error/bound on resonance = {ratio.max():.4f}")
print("nu1/Hz, a, 1-P ideal and cut (0 Hz), Mz ideal and cut (500 Hz)")
for k, x in enumerate(at):
    print(f"{nus[k]:6.0f} {x:8.4f} {survival(x, mu, 0.0):.4e} {Sh[k]:.4e} "
          f"{2*survival(x, mu, dt)-1:9.5f} {2*Sh[6+k]-1:9.5f}")
print(f"LZ test a = {aL:.0f}, mu = {mL:.0f}: exponent {lz_exp:.5f}, correction {lz_corr:.5f}, exp(-exponent) {np.exp(-lz_exp):.5f}")
print("tanh sweep 1-P at d = 0, 20, -30: " + ", ".join(f"{x:.5f}" for x in S_hs))
print("linear sweep 1-P at d = 0, 20: " + ", ".join(f"{x:.5f}" for x in S_lin))
print(f"grid of {ga.size} cases: max |P integrated - P formula| = {grid_err:.1e}")
print("done: every assertion held")
```

Running it gives:

```
beta = 1000 1/s, mu = 5, duration = 10 ms, tau_c = 5, eps = 0.01
beta/2pi = 159.155 Hz; proton B1 per unit a = 3.7380 uT; sech(tau_c) = 0.013475
cosh(pi mu) = 3.317812e+06
nu1 = 1000 Hz, offset = 500 Hz: a = 6.28319, d = 3.14159, s = 3.80505
A = 1.90253+2.50000j, B = -1.90253+2.50000j
c = 0.50000+0.92920j, c-A-B = 0.50000-4.07080j
|G(c)|^2 = 3.381682e-01, |G(c-A-B)|^2 = 1.754210e-05
|G(c-A)G(c-B)|^2 = 2.041777e-03
cosh(pi d) = 9666.8446, cos(pi s) = 0.81824
b1(inf): Gauss 0.053844+0.002501j, integrated 0.053844+0.002501j
1-P = 2.905402e-03, Mz = -0.994189
analytic threshold a = mu: nu1 = 795.77 Hz = 18.69 uT
eps threshold: sigma = 3.53412, a = 3.53695, nu1 = 562.92 Hz = 13.22 uT
Landau-Zener estimate of it: a = 3.82867, nu1 = 609.35 Hz
ripple on resonance: mu=5 6.0281e-07 (integrated 6.0281e-07); mu=2 7.4420e-03; mu=1 0.1588
half-height d - mu: mu=5 1.919e-07; mu=1 0.05083
full width at half height = 1591.55 Hz; mu*beta/pi = 1591.55 Hz
d90 = 4.30060, d10 = 5.69940, 10-90 edge = 1.39880 = 222.63 Hz
eps band: d = 3.53732, full width = 1125.96 Hz
truncation error bound reaches eps at a = 37.546, nu1 = 5976 Hz = 140.3 uT
a_max/a_eps = 10.62; largest sampled ratio error/bound on resonance = 0.9978
nu1/Hz, a, 1-P ideal and cut (0 Hz), Mz ideal and cut (500 Hz)
   300   1.8850 3.1381e-01 3.0994e-01  -0.36840  -0.36438
   500   3.1416 3.0567e-02 2.9821e-02  -0.93323  -0.93108
   800   5.0265 2.8632e-07 1.8345e-04  -0.99419  -0.99123
  1000   6.2832 5.4802e-07 7.3731e-05  -0.99419  -0.99144
  2000  12.5664 3.2865e-07 3.7353e-04  -0.99419  -0.99918
  4000  25.1327 1.8139e-07 4.1788e-03  -0.99419  -0.99165
LZ test a = 5, mu = 40: exponent 0.98175, correction 0.00383, exp(-exponent) 0.37466
tanh sweep 1-P at d = 0, 20, -30: 0.37321, 0.37321, 0.37321
linear sweep 1-P at d = 0, 20: 0.37199, 0.46221
grid of 144 cases: max |P integrated - P formula| = 3.5e-10
done: every assertion held
```
